# Vacancy diffusion on a chain with two sites and two saddles: a numerical check

```python
"""Vacancy diffusion on a periodic chain with sites A, B and saddles 1, 2.

Result under test: D = L^2 / [(wA + wB) (1/c1 + 1/c2)], where
w_i = exp(-E_i/kT), c_s = nu_s exp(-S_s/kT), L = a + b is the cell length,
E_i are site energies, S_s saddle energies, nu_s attempt frequencies.
Saddle 1 joins A to B (distance a); saddle 2 joins B to the next A (b).
At low temperature the higher saddle and the lower site fix D.
Energies are in eV, lengths in nm, times in s, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

KB = const.k / const.e
NM2_TO_CM2 = 1e-14
site_energy = np.array([0.0, 0.15])
saddle_energy = np.array([0.60, 0.85])
attempt = np.array([1e13, 1e13])
a, b = 0.24, 0.28
L = a + b


def exit_time(E, S, nu, T, periods=1):
    """Mean time to first reach +/- periods, from the hop rates alone."""
    n = len(E)
    reach = n * periods
    size = 2 * reach - 1
    escape = np.zeros((size, size))
    for row in range(size):
        i = (row - reach + 1) % n
        right = nu[i] * np.exp(-(S[i] - E[i]) / (KB * T))
        left = nu[i - 1] * np.exp(-(S[i - 1] - E[i]) / (KB * T))
        escape[row, row] = right + left
        if row + 1 < size:
            escape[row, row + 1] = -right
        if row > 0:
            escape[row, row - 1] = -left
    return np.linalg.solve(escape, np.ones(size))[reach - 1]


def walk_D(E, S, nu, T, periods=1):
    """Diffusivity in nm^2/s from the numerical exit time."""
    distance = periods * L * len(E) / 2
    return distance**2 / (2 * exit_time(E, S, nu, T, periods))


def weights(T, E=site_energy, S=saddle_energy, nu=attempt):
    return np.exp(-E / (KB * T)), nu * np.exp(-S / (KB * T))


def formula_D(T, E=site_energy, S=saddle_energy, nu=attempt):
    w, c = weights(T, E, S, nu)
    return (L * len(E) / 2)**2 / (w.sum() * (1 / c).sum())


def shares(T, nu=attempt):
    c = weights(T, nu=nu)[1]
    return (1 / c) / (1 / c).sum()


def activation(T):
    w = weights(T)[0]
    return shares(T) @ saddle_energy - (w / w.sum()) @ site_energy


def low_T_D(T):
    return L**2 * attempt[1] * np.exp(
        -(saddle_energy.max() - site_energy.min()) / (KB * T))


def measured_shares(T, nu=attempt, step=1e-4):
    """Sensitivity of the exit-time diffusivity to each saddle energy."""
    result = []
    for s in range(2):
        shift = np.zeros(2)
        shift[s] = step
        up = walk_D(site_energy, saddle_energy + shift, nu, T)
        down = walk_D(site_energy, saddle_energy - shift, nu, T)
        result.append(-KB * T * np.log(up / down) / (2 * step))
    return np.array(result)


def measured_activation(T):
    beta, step = 1 / (KB * T), 1e-3 / (KB * T)
    logs = [np.log(walk_D(site_energy, saddle_energy, attempt,
                          1 / (KB * x))) for x in (beta + step, beta - step)]
    return -(logs[0] - logs[1]) / (2 * step)


# Long-range diffusivity, starting from either kind of site
for T in (300.0, 673.15, 1000.0):
    for periods in (1, 5):
        assert np.isclose(walk_D(site_energy, saddle_energy, attempt, T,
                                 periods), formula_D(T), rtol=1e-6)
    from_B = walk_D(site_energy[::-1], saddle_energy[::-1], attempt[::-1], T)
    assert np.isclose(from_B, formula_D(T), rtol=1e-6)
    assert np.allclose(measured_shares(T), shares(T), atol=1e-5)
    assert abs(measured_activation(T) - activation(T)) < 1e-5

# Low-temperature limit, and the factors one half for equal energies
assert abs(walk_D(site_energy, saddle_energy, attempt, 200.0)
           / low_T_D(200.0) - 1) < 1e-3
assert abs(measured_activation(200.0) - 0.85) < 1e-4
equal_saddles = walk_D(site_energy, np.array([0.85, 0.85]), attempt, 200.0)
equal_sites = walk_D(np.zeros(2), saddle_energy, attempt, 200.0)
assert abs(equal_saddles / low_T_D(200.0) - 0.5) < 1e-3
assert abs(equal_sites / low_T_D(200.0) - 0.5) < 1e-3


def local_motion(T):
    """Short-time diffusivity, relaxation rate and long-time diffusivity."""
    w, c = weights(T)
    D0 = (c[0] * a**2 + c[1] * b**2) / w.sum()
    return D0, c.sum() * (1 / w).sum(), formula_D(T)


# Mean-square displacement from the master equation on a finite chain
T_test = 1000.0
cells = 61
positions = np.array([m * L + s * a for m in range(cells) for s in range(2)])
generator = np.zeros((2 * cells, 2 * cells))
for left_site in range(2 * cells - 1):
    s = left_site % 2
    for start, end in ((left_site, left_site + 1), (left_site + 1, left_site)):
        rate = attempt[s] * np.exp(-(saddle_energy[s] - site_energy[start % 2])
                                   / (KB * T_test))
        generator[end, start] += rate
        generator[start, start] -= rate
D0_test, relax_test, D_test = local_motion(T_test)
w_test = weights(T_test)[0]
for scaled_time in (0.3, 3.0, 300.0):
    time = scaled_time / relax_test
    spread = expm(generator * time)
    msd = sum(w_test[s] / w_test.sum()
              * np.sum((positions - positions[cells - 1 + s])**2
                       * spread[:, cells - 1 + s]) for s in range(2)) \
        if (cells - 1) % 2 == 0 else None
    predicted = (2 * D_test * time + 2 * (D0_test - D_test)
                 * (1 - np.exp(-scaled_time)) / relax_test)
    assert np.isclose(msd, predicted, rtol=1e-6)

# A smaller prefactor at the low saddle can offset its lower energy
prefactor_ratio = 100.0
uneven = np.array([attempt[1] / prefactor_ratio, attempt[1]])
T_equal = (saddle_energy[1] - saddle_energy[0]) / (KB * np.log(prefactor_ratio))
assert np.allclose(measured_shares(T_equal, uneven), 0.5, atol=1e-5)
assert measured_shares(1.5 * T_equal, uneven)[0] > 0.5
assert measured_shares(0.5 * T_equal, uneven)[1] > 0.95

# Dopant trap: one A site in many cells is deeper, saddles unchanged
T_room = 300.0
w, c = weights(T_room)
occupation = w / w.sum()
trap_cells, binding = 50, 0.30
trap_E = np.tile(site_energy, trap_cells)
trap_E[0] -= binding
trap_D = walk_D(trap_E, np.tile(saddle_energy, trap_cells),
                np.tile(attempt, trap_cells), T_room)
trap_factor = formula_D(T_room) / trap_D
trap_formula = 1 + occupation[0] * np.expm1(binding / (KB * T_room)) / trap_cells
assert np.isclose(trap_factor, trap_formula, rtol=1e-5)

# Bypass: another saddle in parallel with the higher one
bypass_energy = 0.75
parallel = -KB * T_room * np.log(np.exp(-saddle_energy[1] / (KB * T_room))
                                 + np.exp(-bypass_energy / (KB * T_room)))
bypass_factor = walk_D(site_energy, np.array([saddle_energy[0], parallel]),
                       attempt, T_room) / formula_D(T_room)

# Field drift of a vacancy of charge +2e; 1 MV/cm = 0.1 V/nm
charge = 2


def drift_velocity(field, T):
    """Stationary drift in nm/s and the sum of all escape rates in 1/s."""
    weight, conduct = weights(T)
    tilt = charge * 0.1 * field / (2 * KB * T)
    A1 = conduct[0] / weight[0] * np.exp(tilt * a)
    B1 = conduct[0] / weight[1] * np.exp(-tilt * a)
    B2 = conduct[1] / weight[1] * np.exp(tilt * b)
    A2 = conduct[1] / weight[0] * np.exp(-tilt * b)
    balance = np.array([[-(A1 + A2), B1 + B2], [1.0, 1.0]])
    pA, pB = np.linalg.solve(balance, np.array([0.0, 1.0]))
    return pA * (a * A1 - b * A2) + pB * (b * B2 - a * B1), A1 + A2 + B1 + B2


field = 1.0
drift_ratio = []
for F in (field, -field):
    velocity, total_escape = drift_velocity(F, T_room)
    f = charge * 0.1 * F * L / (KB * T_room)
    closed = 2 * L * np.sinh(f / 2) * c[0] * c[1] / (w[0] * w[1] * total_escape)
    assert np.isclose(velocity, closed, rtol=1e-6)
    drift_ratio.append(velocity / (f * formula_D(T_room) / L))
small = 1e-3
mobility = (drift_velocity(small, T_room)[0]
            - drift_velocity(-small, T_room)[0]) / (2 * small)
linear = charge * 0.1 * walk_D(site_energy, saddle_energy, attempt,
                               T_room) / (KB * T_room)
assert np.isclose(mobility, linear, rtol=1e-4)

# Tunnelling through a parabolic barrier, averaged over thermal energies
quantum = const.h * attempt[1] / (const.k * T_room)
tunnel = quad(lambda x: np.exp(-x) / (1 + np.exp(-2 * np.pi * x / quantum)),
              -40, 40, points=[0], limit=200)[0]
assert np.isclose(tunnel, (quantum / 2) / np.sin(quantum / 2), rtol=1e-6)

# Unscreened repulsion of two vacancies, (volume per vacancy)^(1/3) apart
density_cm3, permittivity = 1e20, 30.0
spacing = (density_cm3 * 1e-21)**(-1 / 3)
repulsion = charge**2 * const.e / (4 * np.pi * const.epsilon_0
                                   * permittivity * spacing * 1e-9)

print(f"Site energies A, B: {site_energy[0]:.2f}, {site_energy[1]:.2f} eV")
print(f"Saddle energies 1, 2: {saddle_energy[0]:.2f}, {saddle_energy[1]:.2f} eV")
print(f"Distances a, b, cell L: {a:.2f}, {b:.2f}, {L:.2f} nm")
print(f"Attempt frequency, both saddles: {attempt[0] / 1e12:.1f} THz")
print(f"kT at 300 K: {KB * T_room:.5f} eV")
print(f"Weights wA, wB at 300 K: {w[0]:.4f}, {w[1]:.4e}")
print(f"Occupations pA, pB at 300 K: {occupation[0]:.5f}, {occupation[1]:.5f}")
print(f"c1, c2 at 300 K: {c[0]:.4e}, {c[1]:.4e} 1/s")
for i, name in enumerate("AB"):
    for s in range(2):
        barrier = saddle_energy[s] - site_energy[i]
        print(f"Hop from {name} over saddle {s + 1}: barrier {barrier:.2f} eV, "
              f"rate at 300 K {c[s] / w[i]:.4e} 1/s")
for T in (300.0, 358.15, 673.15, 1000.0):
    print(f"T = {T:.2f} K: D = {formula_D(T) * NM2_TO_CM2:.4e} cm2/s, "
          f"D/D_low = {formula_D(T) / low_T_D(T):.5f}")
    print(f"  saddle shares x1, x2 = {shares(T)[0]:.3e}, {shares(T)[1]:.5f}; "
          f"E_act = {activation(T):.4f} eV")
    duration = exit_time(site_energy, saddle_energy, attempt, T, 20)
    print(f"  mean time to reach +/-{20 * L:.1f} nm = {duration:.4e} s")
print(f"D at 300 K in SI: {formula_D(T_room) * 1e-18:.4e} m2/s")
print(f"D_low at 300 K: {low_T_D(T_room) * NM2_TO_CM2:.4e} cm2/s")
for s in range(2):
    raised = saddle_energy.copy()
    raised[s] += 0.05
    factor = walk_D(site_energy, raised, attempt, T_room) / formula_D(T_room)
    print(f"D factor at 300 K if saddle {s + 1} rises 0.05 eV: {factor:.5f}")
D0, relax, D = local_motion(T_room)
print(f"Short-time D0 at 300 K: {D0 * NM2_TO_CM2:.4e} cm2/s")
print(f"Ratio D0/D at 300 K: {D0 / D:.1f}")
print(f"Relaxation rate lambda at 300 K: {relax:.4e} 1/s")
print(f"Local rattling offset in <x^2>, 300 K: {2 * (D0 - D) / relax:.4e} nm2")
T_ten = (saddle_energy[1] - saddle_energy[0]) / (KB * np.log(9))
print(f"Low-saddle share reaches 10 percent at: {T_ten:.0f} K")
print(f"Equal shares if nu2/nu1 = {prefactor_ratio:.0f}: T* = {T_equal:.0f} K")
print(f"Dopant binding: {binding:.2f} eV, one deep A site in {trap_cells} cells")
print(f"Dopant trapping divides D at 300 K by: {trap_factor:.1f}")
print(f"Bypass saddle at {bypass_energy:.2f} eV multiplies D by: {bypass_factor:.1f}")
print(f"Vacancy charge: +{charge} e; field: {field:.1f} MV/cm")
print(f"Field energy per cell qFL: {charge * 0.1 * field * L:.4f} eV")
print(f"qFL/kT at 300 K: {charge * 0.1 * field * L / (KB * T_room):.3f}")
print(f"Field where qFL = kT, 300 K: {KB * T_room / (charge * 0.1 * L):.3f} MV/cm")
print(f"Drift / linear drift, field along +x: {drift_ratio[0]:.3f}")
print(f"Drift / linear drift, field along -x: {drift_ratio[1]:.3f}")
print(f"Vacancy density: {density_cm3:.1e} 1/cm3; permittivity {permittivity:.0f}")
print(f"Cube root of volume per vacancy: {spacing:.2f} nm; unscreened repulsion: {repulsion:.4f} eV")
print(f"Tunnelling factor at 300 K, 10 THz barrier: {tunnel:.4f}")
smallest = saddle_energy.min() - site_energy.max()
print(f"Smallest barrier/kT at 300, 1000 K: {smallest / (KB * 300):.2f}, "
      f"{smallest / (KB * 1000):.2f}")
print("success")
```

Output:

```
Site energies A, B: 0.00, 0.15 eV
Saddle energies 1, 2: 0.60, 0.85 eV
Distances a, b, cell L: 0.24, 0.28, 0.52 nm
Attempt frequency, both saddles: 10.0 THz
kT at 300 K: 0.02585 eV
Weights wA, wB at 300 K: 1.0000, 3.0207e-03
Occupations pA, pB at 300 K: 0.99699, 0.00301
c1, c2 at 300 K: 8.3261e+02, 5.2557e-02 1/s
Hop from A over saddle 1: barrier 0.60 eV, rate at 300 K 8.3261e+02 1/s
Hop from A over saddle 2: barrier 0.85 eV, rate at 300 K 5.2557e-02 1/s
Hop from B over saddle 1: barrier 0.45 eV, rate at 300 K 2.7563e+05 1/s
Hop from B over saddle 2: barrier 0.70 eV, rate at 300 K 1.7399e+01 1/s
T = 300.00 K: D = 1.4168e-16 cm2/s, D/D_low = 0.99693
  saddle shares x1, x2 = 6.312e-05, 0.99994; E_act = 0.8495 eV
  mean time to reach +/-10.4 nm = 3.8171e+03 s
T = 358.15 K: D = 2.9348e-14 cm2/s, D/D_low = 0.99201
  saddle shares x1, x2 = 3.034e-04, 0.99970; E_act = 0.8488 eV
  mean time to reach +/-10.4 nm = 1.8427e+01 s
T = 673.15 K: D = 1.0736e-08 cm2/s, D/D_low = 0.91762
  saddle shares x1, x2 = 1.326e-02, 0.98674; E_act = 0.8362 eV
  mean time to reach +/-10.4 nm = 5.0373e-05 s
T = 1000.00 K: D = 1.1344e-06 cm2/s, D/D_low = 0.80645
  saddle shares x1, x2 = 5.210e-02, 0.94790; E_act = 0.8146 eV
  mean time to reach +/-10.4 nm = 4.7672e-07 s
D at 300 K in SI: 1.4168e-20 m2/s
D_low at 300 K: 1.4211e-16 cm2/s
D factor at 300 K if saddle 1 rises 0.05 eV: 0.99963
D factor at 300 K if saddle 2 rises 0.05 eV: 0.14456
Short-time D0 at 300 K: 4.7818e-13 cm2/s
Ratio D0/D at 300 K: 3375.2
Relaxation rate lambda at 300 K: 2.7648e+05 1/s
Local rattling offset in <x^2>, 300 K: 3.4580e-04 nm2
Low-saddle share reaches 10 percent at: 1320 K
Equal shares if nu2/nu1 = 100: T* = 630 K
Dopant binding: 0.30 eV, one deep A site in 50 cells
Dopant trapping divides D at 300 K by: 2186.2
Bypass saddle at 0.75 eV multiplies D by: 48.7
Vacancy charge: +2 e; field: 1.0 MV/cm
Field energy per cell qFL: 0.1040 eV
qFL/kT at 300 K: 4.023
Field where qFL = kT, 300 K: 0.249 MV/cm
Drift / linear drift, field along +x: 4.541
Drift / linear drift, field along -x: 0.723
Vacancy density: 1.0e+20 1/cm3; permittivity 30
Cube root of volume per vacancy: 2.15 nm; unscreened repulsion: 0.0891 eV
Tunnelling factor at 300 K, 10 THz barrier: 1.1152
Smallest barrier/kT at 300, 1000 K: 17.41, 5.22
success
```
